# Freeing the Axial Period of a Faceted Core-Shell Nanowire

**What to choose**

For a long, coherent, free-standing core-shell wire, let the period along the wire relax together with all displacements in the cross-section. Do not hold the period at the core's bulk value. The relaxed wire has one axial strain, common to core and shell,

$$e=-\frac{N_0}{S}, \qquad (1)$$

where $N_0$ is the axial force when the period is held at the core value and $S$ is the axial stiffness of the section. At this strain the axial force vanishes, the side facets carry no traction, and the elastic energy per unit length is lower than at $e=0$ by $N_0^2/(2S)$.

The setting appears in two forms. An atomistic calculation uses a cell that is periodic along the wire and has vacuum around it; the choice is whether the axial cell length may change. A continuum band-structure calculation computes a strain map first; the choice is between plane strain, $e=0$, and generalised plane strain, with $e$ free. The elastic problem is the same.

Zero axial force does not remove the axial stress point by point: core and shell still pull against each other. Far from free ends, one common strain is the full answer only if the bending moments and the torque vanish too. This holds for a centred hexagonal section on a cubic [111] axis, but not for a displaced core.

**Model and conventions**

The axes are $x=[1\bar10]$, $y=[11\bar2]$ and $z=[111]$, and the side facets are {110} planes. Far from the ends,

$$\mathbf u=(u_x,u_y,u_z)(x,y)+e\,z\,\hat{\mathbf z}.$$

Differentiation gives $\varepsilon_{xx}=\partial_xu_x$, $\varepsilon_{yy}=\partial_yu_y$, $\varepsilon_{zz}=e$ and the engineering shears

$$\gamma_{yz}=\partial_yu_z,\quad \gamma_{xz}=\partial_xu_z,\quad \gamma_{xy}=\partial_yu_x+\partial_xu_y .$$

Strain is measured from the unstrained core lattice. The shell would like to be larger by $m=(a_s-a_c)/a_c$ in every direction, so its stress-free strain is $\varepsilon^*=m\mathbf 1$; in the core $\varepsilon^*=0$. The stress is $\sigma=C(\varepsilon-\varepsilon^*)$, positive in tension. The elastic axial strain is therefore $e$ in the core and $e-m$ in the shell. Deformation potentials must be given this elastic strain, not the total strain $\varepsilon$.

The warping $u_z(x,y)$ is needed for the forces along the wire to balance at each point of the section. The [111] axis has threefold symmetry and $x\to-x$ is a mirror operation. Together they permit a stiffness $C_{14}$, with $C_{24}=-C_{14}$ and $C_{56}=C_{14}$, so that

$$\sigma_{yz}=C_{44}\gamma_{yz}+C_{14}(\varepsilon_{xx}-\varepsilon_{yy}),\qquad \sigma_{xz}=C_{44}\gamma_{xz}+C_{14}\gamma_{xy},$$

with all constants in the wire axes. In-plane distortion thus drives longitudinal shear. In an atomistic run, atoms must be free to move along $z$ as well as sideways.

**Why minimisation frees the surfaces**

The elastic energy per unit length is

$$\Pi=\tfrac12\int_\Omega(\varepsilon-\varepsilon^*)\cdot C(\varepsilon-\varepsilon^*)\,dA .$$

Let $i$ run over $x,y,z$ and $\alpha$ over $x,y$. Since $C$ is symmetric, a small variation gives

$$\delta\Pi=\int_\Omega\left(\sigma_{i\alpha}\,\partial_\alpha\delta u_i+\sigma_{zz}\,\delta e\right)dA .$$

Integrate the first term by parts in core and shell separately. With $\mathbf n$ pointing outward on the facets and from core to shell on the interface $\Gamma$,

$$\delta\Pi=\oint\delta u_i\,\sigma_{i\alpha}n_\alpha ds+\int_\Gamma\delta u_i(\sigma^c_{i\alpha}-\sigma^s_{i\alpha})n_\alpha ds-\int_\Omega\delta u_i\,\partial_\alpha\sigma_{i\alpha}dA+N\delta e,$$

where $N=\int_\Omega\sigma_{zz}dA$. The displacement is continuous at a coherent interface, so one $\delta u_i$ serves both sides. At the minimum every coefficient vanishes: the stress is in equilibrium, traction is continuous across the interface, the outer facets are traction-free, and $N=0$. Holding $e$ fixed removes only the last condition. Vanishing side traction therefore does not show that the axial period is relaxed.

There is also a global check on the in-plane stress. Equilibrium gives $\partial_\gamma(x_\beta\sigma_{i\gamma})=\sigma_{i\beta}$, with Greek indices in the plane. Integrating over the section and using zero surface traction,

$$\int_\Omega\sigma_{i\beta}\,dA=\oint x_\beta\,\sigma_{i\gamma}n_\gamma\,ds=0 .$$

The section averages of $\sigma_{xx}$, $\sigma_{yy}$, $\sigma_{xy}$, $\sigma_{xz}$ and $\sigma_{yz}$ all vanish. This is necessary but not sufficient for zero traction at each point.

**The algorithm: one stiffness matrix, two loads**

On a finite-element mesh write $\varepsilon=Bu+ea$, where $u$ now lists the nodal displacements and $a$ is the unit axial strain. Setting $\partial\Pi/\partial u=0$ gives

$$Ku=f^*+ef_a,$$
$$K=\int B^TCB\,dA,\quad f^*=\int B^TC\varepsilon^*dA,\quad f_a=-\int B^TCa\,dA .$$

Four displacements cost no energy: three translations and a rotation about $z$. Fix them, factor $K$ once, and solve $Ku^*=f^*$ and $Ku_a=f_a$. Then $u=u^*+eu_a$, and the axial force is linear in $e$:

$$N(e)=\int a^TC(Bu+ea-\varepsilon^*)dA=N_0+Se,$$
$$N_0=\int a^TC(Bu^*-\varepsilon^*)dA,\qquad S=\int a^TC(Bu_a+a)dA .$$

To see that $S$ is positive, note that

$$\int(Bu_a)^TC(Bu_a+a)dA=u_a^T(Ku_a-f_a)=0 .$$

Adding this zero to $S$ turns it into $\int(Bu_a+a)^TC(Bu_a+a)dA$. This is positive for a stable material, because the axial component of $Bu_a+a$ is 1 everywhere.

Let $\Pi(e)$ now denote the energy after $u$ has relaxed at fixed $e$. Because $\partial\Pi/\partial u=0$ there, the change of $u$ with $e$ does not contribute to the slope, and $d\Pi/de=N_0+Se$. Integration gives

$$\Pi(e)=\Pi(0)+N_0e+\tfrac12Se^2 .$$

The minimum is at (1). Inserting it gives $\Pi(0)-\Pi(e)=N_0^2/S-N_0^2/(2S)=N_0^2/(2S)$.

For an atomistic cell of reference length $L_0$ and actual length $L=L_0(1+e)$, the energy per cell is $L_0\Pi(e)$ in this model. Hence $dE_{\rm cell}/dL=N$, and the energy minimum over $L$ is the force-free wire.

**Estimating the strain beforehand**

Suppose first that core and shell have equal stiffness. Compare the real stress $\sigma$ with a uniform uniaxial stress $\sigma^b=E\hat{\mathbf z}\hat{\mathbf z}$, whose strain $\varepsilon^b$ has axial component 1. Threefold symmetry makes its lateral contraction isotropic and excludes shear, so it fits the assumed displacement. The work of $\sigma$ on $\varepsilon^b$ is $N$, because the in-plane part contributes nothing when the facets are free. By the symmetry of $C$, the same work is

$$N=\int(\varepsilon-\varepsilon^*):\sigma^b\,dA=E(eA-mA_s),$$

where $A=A_c+A_s$. Setting $N=0$ gives

$$e=m\frac{A_s}{A},\qquad S=EA. \qquad (2)$$

The facet shape drops out. A very thin shell gives $e\to0$, and the fixed core period becomes adequate; a very thick shell gives $e\to m$, and the core is stretched to the shell's period. With equal moduli, the error in $e$ from freezing the period, relative to $m$, is simply the shell's area fraction.

The modulus follows from cubic compliances. For uniaxial stress along the unit vector $n$,

$$\frac1E=s_{11}\sum_i n_i^4+(2s_{12}+s_{44})\sum_{i<j}n_i^2n_j^2 .$$

Both sums equal $1/3$ for [111]. With $s_{11}+2s_{12}=1/(c_{11}+2c_{12})$ and $s_{44}=1/c_{44}$,

$$\frac1{E_{111}}=\frac13\left(\frac1{c_{11}+2c_{12}}+\frac1{c_{44}}\right),$$

where the lower-case constants refer to the cube axes.

For unequal moduli, treating core and shell as parallel bars gives $E_cA_ce+E_sA_s(e-m)=0$, or

$$e_{\rm mix}=\frac{E_sA_s m}{E_cA_c+E_sA_s}. \qquad (3)$$

This neglects the lateral forces that the two parts exert on each other. It serves as a starting period, not as a replacement for relaxation: for the circular test wire below, whose two materials differ strongly, it gives 0.983% where the full solution gives 1.019%.

**A circular wire as a second case**

A circular wire includes those lateral forces. Take core radius $r_c$, wire radius $R$ and stiffness that is isotropic in the plane. Radial equilibrium, $\sigma_{rr}'+(\sigma_{rr}-\sigma_{\theta\theta})/r=0$, becomes

$$C_{11}\left(u''+\frac{u'}r-\frac u{r^2}\right)=0 .$$

Thus $u=Pr$ in the core, where a $1/r$ term would diverge, and $u=Qr+D/r$ in the shell. Let superscripts $c,s$ mark the materials and put $t=C^s_{11}+C^s_{12}+C^s_{13}$. Continuity of displacement and of radial stress, a free surface and zero axial force give, in that order,

$$Pr_c=Qr_c+D/r_c,$$
$$(C^c_{11}+C^c_{12})P+C^c_{13}e=(C^s_{11}+C^s_{12})Q-(C^s_{11}-C^s_{12})\frac D{r_c^2}+C^s_{13}e-tm,$$
$$(C^s_{11}+C^s_{12})Q-(C^s_{11}-C^s_{12})\frac D{R^2}+C^s_{13}e=tm,$$
$$r_c^2(2C^c_{13}P+C^c_{33}e)+(R^2-r_c^2)\left[2C^s_{13}(Q-m)+C^s_{33}(e-m)\right]=0 .$$

In the last line $D$ cancels because $u'+u/r=2Q$.

This tests the numerical method where the moduli differ strongly. Take $r_c/R=0.4$, $m=1.4513\%$, Young moduli 200 GPa (core) and 80 GPa (shell), and Poisson ratios 0.20 and 0.35. The closed solution gives $e=1.01861\%$ and the finite-element solution agrees to that precision. The axial core stress is 2.3303 GPa by both routes.

**Worked example: GaAs core, InGaAs shell**

The core is GaAs, 20 nm across flats; the shell is In$_{0.2}$Ga$_{0.8}$As, and the whole wire is 50 nm across flats. With rough lattice constants 0.565 nm for GaAs and 0.606 nm for InAs, and linear interpolation,

$$m=0.20\times\frac{0.606-0.565}{0.565}=1.451\% .$$

The areas are $A_c=346.4$ and $A=2165.1\ \mathrm{nm^2}$, so the shell fills 84% of the section. Rough elastic constants give $E_{111}=142.4$ GPa for the core and 133.4 GPa for the shell. If the whole wire had the core's stiffness, (2) would give $e=0.84m=1.219\%$, which the finite-element calculation reproduces.

With the two actual stiffnesses, $N_0=-3525$ nN and $S=2.920\times10^5$ nN. The negative force is the push of a shell held too short. Hence

$$e=\frac{3525}{2.920\times10^5}=1.207\% .$$

A direct search for the energy minimum gives the same strain. The mixture formula (3) gives 1.206%. The circular solution with equal area fractions and $C_{14}$ dropped gives 1.207%. For this wire, facets and lateral forces hardly affect the common strain, though they do shape the local stress.

With the cross-section relaxed in both cases, freeing the period lowers the elastic energy from 192.2 to 59.4 eV/nm. The saving agrees with

$$\frac{(3525\ \mathrm{nN})^2}{2(2.920\times10^5\ \mathrm{nN})}=21.3\ \mathrm{nN}=132.8\ \mathrm{eV/nm}.$$

A frozen period would leave 69% of its elastic energy removable.

The mean axial stresses are $2.044$ GPa in the core and $-0.389$ GPa in the shell. Their area-weighted sum, $0.16(2.044)-0.84(0.389)$, vanishes within rounding. The mean in-plane normal stresses, 0.871 and $-0.166$ GPa, balance in the same way. The core's mean volume strain is $2(0.230\%)+1.207\%=1.668\%$. Warping displaces points along the axis by 55 pm from peak to peak.

**What to converge**

In the finite-element solution $N$ vanishes to rounding on every mesh, because $e$ is one of the minimised variables. A tiny axial force therefore says nothing about mesh quality. Pointwise facet traction does. On meshes with 10, 20 and 40 rings of elements its rms value is 5.22, 1.63 and 0.59 MPa. The last is 0.15% of the rms axial stress on the same facets, 381 MPa. On the middle halves of the facets it falls from 5.08 to 1.35 to 0.35 MPa, nearly a factor of four per halving of the element size. The slower fall over whole facets is probably due to the wire's outer corners; that is a conjecture.

The common strain is already settled at 10 rings. The peak in-plane shear stress in the core is not: it reads 0.50, 0.69 and 0.88 GPa on the three meshes. Nearly equal increments per halving are what a logarithmic rise towards a point would give. Do not use this peak as a material stress. Use averages, or values at a stated distance from the interface corners.

In an atomistic cell the reported axial stress is usually averaged over the whole cell area $A_{\rm cell}$, vacuum included. The residual force is then $A_{\rm cell}\bar\sigma_{zz}$, and the remaining strain error has size

$$|\delta e|=\frac{A_{\rm cell}|\bar\sigma_{zz}|}{S}.$$

If the cell had twice the area of this wire, a residual of 0.05 GPa would mean 217 nN and $|\delta e|=0.074\%$, or 6% of $e$. Set the stress tolerance from this relation, and tighten it when vacuum is added. Keep the lateral cell vectors fixed: once the periodic images no longer interact, the energy does not depend on them and gives no equation for them.

**When one axial strain is not enough**

For the centred wire, rotation by $120^\circ$ about $z$ leaves the problem unchanged, and the minimising stress is unique. The bending-moment vector lies in the plane and must be unchanged by that rotation, so it is zero. The mirror $x\to-x$ reverses the torque $\int(x\sigma_{yz}-y\sigma_{xz})dA$, so that is zero too. The computed moments and torque vanish to rounding.

Now displace the core by $d$ along $y$, with equal moduli. Repeat the work argument with the pure-bending stress $\sigma^b=Ey\,\hat{\mathbf z}\hat{\mathbf z}$. Its axial strain is $y$, and its lateral strains $-\nu y$ follow from $u_x=-\nu xy$ and $u_y=-\nu(y^2-x^2)/2$, which produce no shear. Hence

$$M=\int y\sigma_{zz}dA=E\int(e-\varepsilon^*_{zz})y\,dA=-Em\int_{\rm shell}y\,dA=EmA_cd .$$

The last step uses $\int_\Omega y\,dA=0$, so the shell's first moment is minus that of the core. For $d=1.443$ nm this gives 1033 nN nm, as does the finite-element solution. With the actual shell stiffness the moment is 1018 nN nm.

A free wire would bend. Using the shell modulus for the whole section and $I=5\sqrt3\,s^4/16$ for a hexagon of side $s=28.87$ nm, the bend radius is about $E_sI/M=49\ \mu$m. At 25 nm from the axis the bending strain is about 0.05%. A straight periodic cell cannot show this, however well its axial stress is converged. A continuum calculation can, if $\varepsilon_{zz}=e+k_xx+k_yy$ is used and the two curvatures are minimised as well; their equations are the vanishing bending moments. If symmetry permits a torque, a twist variable is needed too.

If a rigid support imposes the period, $e$ is a given quantity and the axial force is real. Near an end or a contact, $e$ varies along $z$ and neither two-dimensional setting applies.

**How far the numbers carry over**

GaAs-based wires with [111] axes and {110} facets are grown, and the example lies in their general size range; its material constants are rough typical values. For a surface stress of 1 N/m, itself rough, the perimeter of 173 nm carries 173 nN. Dividing by $S$ gives an axial strain of 0.059%, or 4.9% of $e$. A tensile surface stress would shorten the wire; its sideways squeezing is left out here. Since perimeter over area grows as the wire shrinks, this correction matters more in thinner wires. An estimate with a rough third-order constant of 600 GPa changes the linear stress by about 3%. It applies a cube-axis constant to a [111] stretch, so it shows only that the correction is a few per cent. A temperature change of 450 K changes the misfit strain $m$ by about 0.01 percentage points, and piezoelectric stiffening is about 0.4% of the shear stiffness.

Coherence is the assumption most open to doubt. A rough estimate for one misfit dislocation loop around the core puts both its cost and the elastic gain between 1.4 and 1.5 keV, if the cost is computed as though the whole Burgers vector lay along the wire. The actual vector is inclined, which lowers the cost by roughly a tenth. The cost contains a logarithm with an uncertain core radius; a factor of two in that radius shifts it by about 16%. The near tie therefore does not decide whether the wire stays coherent. The cost is that of a loop in an infinite medium; the nearby free surface lowers it by a few per cent more. Straight dislocations along the wire, which would relieve the circumferential misfit instead, are a second route to lost coherence that this estimate does not cover. If loops relaxed the axial misfit completely, the core's elastic axial strain would fall from 1.2% to nearly zero; partial relaxation would lie between. Use the coherent result only where dislocations are known to be absent. The numerical output below gives the remaining inputs and values.

## Calculated quantities

```
In fraction of shell: 0.20; lattice GaAs, InAs: 0.565, 0.606 nm
GaAs C11, C12, C44: 119.0 54.0 60.0 GPa
InAs C11, C12, C44: 83.0 45.0 40.0 GPa
shell C11, C12, C44: 111.8 52.2 56.0 GPa
core, wire width across flats: 20, 50 nm
core, total area: 346.41, 2165.06 nm^2
misfit strain m: 1.4513 %
E[111] core, shell: 142.369, 133.437 GPa
equal moduli e, numerical / exact: 1.219115 / 1.219115 %
isotropic disk e, numerical / closed: 1.018614 / 1.018613 %
disk core sxx, num. / closed: 0.73276 / 0.73275 GPa
disk core szz, num. / closed: 2.33033 / 2.33033 GPa
axial force at e=0, N0: -3525.047 nN
axial stiffness S: 291995.03 nN
common axial strain e: 1.20723 %; shell elastic: -0.24410 %
e by direct energy search (10 rings): 1.20723 %
e by rule of mixtures: 1.20620 %
e by circular estimate: 1.20728 %
energy at e=0, at optimum: 192.212, 59.407 eV/nm
energy saved: 132.805 eV/nm
core mean stress xx, yy, zz: 0.8714 0.8714 2.0436 GPa
shell mean stress xx, yy, zz: -0.166 -0.166 -0.3893 GPa
core mean strain xx, yy, zz: 0.2304 0.2304 1.2072 %
core volume strain: 1.6680 %
axial warping, peak to peak: 55.394 pm
largest net force / (Es m A): 2.0e-15 (dimensionless)
largest moment or torque / (Es m A apothem): 1.5e-15 (dimensionless)
rings 10: e 1.207230 %, core peak in-plane shear 0.4993 GPa
  rms traction, whole / mid facet: 5.2220 / 5.0799 MPa
rings 20: e 1.207229 %, core peak in-plane shear 0.6889 GPa
  rms traction, whole / mid facet: 1.6335 / 1.3547 MPa
rings 40: e 1.207229 %, core peak in-plane shear 0.8845 GPa
  rms traction, whole / mid facet: 0.5898 / 0.3502 MPa
rms axial stress on facets: 380.999 MPa
core offset: 1.4434 nm; moment before bending: 1018.034 nN nm
equal-moduli moment, num. / law: 1033.1226 / 1033.1226 nN nm
offset bend radius: 49.27 um; facet strain 0.0507 %
surface stress 1.0 N/m: axial strain size 0.0593 %
surface strain / e: 4.91 %
anharmonic stress correction (|C111| 600 GPa): 3.04 %
thermal misfit (2.40e-07 /K, 450 K): 0.0108 %
piezo stiffening (e14 0.16 C/m^2, eps_r 12.9): 0.374 %
loop: Burgers length, axial part: 0.3995, 0.3262 nm
loop radius 10.501 nm; shear modulus 49.00 GPa; Poisson 0.2337
dislocation loop cost, elastic gain: 1454.4, 1441.3 eV
```
